# The four-term distorted-wave form factor of a nanoparticle on a substrate: verification in Python

```python
"""Four-term distorted-wave Born form factor of a particle on a substrate.

Result under test (vacuum z > 0, substrate z < 0, particle base at z = 0):
  F_DW = F(pf+pi) + ri F(pf-pi) + rf F(pi-pf) + ri rf F(-pf-pi)
F(qz) = integral over the particle of exp(-i q.r), at fixed in-plane q;
pi, pf = k0 sin(angle) > 0 for incidence and exit; ri, rf = Fresnel
amplitudes; scattered wave = f exp(i k0 R)/R, f = k0^2 (np^2-1) F_DW/(4 pi).
Lengths in nm, wave numbers in 1/nm, time factor exp(-i omega t).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import j0, j1


def fresnel(p, k, n2):
    ps = np.sqrt(p * p + k**2 * (n2 - 1) + 0j)
    return (p - ps) / (p + ps)


def height_factor(qz, height):
    return (height * np.sinc(qz * height / (2 * np.pi))
            * np.exp(-0.5j * qz * height))


def four_height_factors(p_in, p_out, r_in, r_out, height):
    return np.array([
        height_factor(p_out + p_in, height),
        r_in * height_factor(p_out - p_in, height),
        r_out * height_factor(p_in - p_out, height),
        r_in * r_out * height_factor(-p_out - p_in, height)])


def panel_gauss(a, b, panels, order=16):
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(a, b, panels + 1)
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    return ((mid[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * w).ravel())


# ---- example parameters (rough typical optical constants) ----
energy_keV = 10.0
k0 = energy_keV * 1e3 * const.e / (const.hbar * const.c) * 1e-9
delta_s, beta_s = 5e-6, 7e-8      # silicon-like substrate
delta_p, beta_p = 3e-5, 2e-6      # gold-like particle
ns2 = (1 - delta_s + 1j * beta_s)**2
np2 = (1 - delta_p + 1j * beta_p)**2
radius, height = 4.0, 8.0
volume = np.pi * radius**2 * height
alpha_i, azimuth = np.radians(0.20), np.radians(0.30)
p_i = k0 * np.sin(alpha_i)
r_i = fresnel(p_i, k0, ns2)
alpha_c = np.arccos(np.sqrt(ns2.real))


def in_plane_q(alpha_f):
    qx = k0 * (np.cos(alpha_f) * np.cos(azimuth) - np.cos(alpha_i))
    qy = k0 * np.cos(alpha_f) * np.sin(azimuth)
    return qx, qy


def lateral_factor(alpha_f):
    x = np.hypot(*in_plane_q(alpha_f)) * radius
    return 2 * np.pi * radius**2 * j1(x) / x


def cylinder_terms(alpha_f, h=height, damp_in=1.0, damp_out=1.0):
    p_f = k0 * np.sin(alpha_f)
    r_f = fresnel(p_f, k0, ns2)
    return lateral_factor(alpha_f) * four_height_factors(
        p_i, p_f, r_i * damp_in, r_f * damp_out, h)


# ---- test: far field of a point source above an absorbing substrate ----
def point_source_error(distance, k=1.0, n2=0.6 + 0.1j, z_src=2.0):
    exit_angle = np.radians(30.0)
    rho, z = distance * np.cos(exit_angle), distance * np.sin(exit_angle)
    theta, w = panel_gauss(0, np.pi / 2, 1500)
    t, wt = panel_gauss(0, np.arcsinh(45 / (k * z)), 60)

    def reflected(coefficient):
        p = k * np.cos(theta)
        travelling = np.sum(w * k * np.sin(theta) * coefficient(p)
                            * j0(k * rho * np.sin(theta))
                            * np.exp(1j * p * (z + z_src)))
        p = 1j * k * np.sinh(t)
        evanescent = np.sum(wt * (-1j) * k * np.cosh(t) * coefficient(p)
                            * j0(k * rho * np.cosh(t))
                            * np.exp(1j * p * (z + z_src)))
        return 1j / (4 * np.pi) * (travelling + evanescent)

    image = np.hypot(rho, z + z_src)
    mirror = np.exp(1j * k * image) / (4 * np.pi * image)
    assert abs(reflected(lambda p: 1.0 + 0 * p) / mirror - 1) < 1e-6
    direct = np.hypot(rho, z - z_src)
    green = (np.exp(1j * k * direct) / (4 * np.pi * direct)
             + reflected(lambda p: fresnel(p, k, n2)))
    pf = k * np.sin(exit_angle)
    wave = (np.exp(-1j * pf * z_src)
            + fresnel(pf, k, n2) * np.exp(1j * pf * z_src))
    far = np.exp(1j * k * distance) / (4 * np.pi * distance) * wave
    return abs(far / green - 1)


far_near, far_far = point_source_error(1000.0), point_source_error(4000.0)
assert far_far < 0.02
assert abs(far_near / far_far - 4) < 0.4   # error must fall as 1/distance

# ---- test: coupled-wave solution of ridges on the same substrate ----
period, ridge = 40.0, 8.0
orders = np.arange(-8, 9)
zero = 8
ky = 0.3 + orders * 2 * np.pi / period
p_ord = np.sqrt(p_i**2 + 0.3**2 - ky**2 + 0j)
r_ord = fresnel(p_ord, k0, ns2)


def ridge_fourier(n):
    return ridge / period * np.sinc(n * ridge / period)


def coupled_waves(contrast):
    size = len(orders)
    coupling = ridge_fourier(orders[:, None] - orders[None, :])
    matrix = np.diag(p_ord**2) + k0**2 * contrast * coupling
    block = np.zeros((2 * size, 2 * size), complex)
    block[:size, size:] = np.eye(size)
    block[size:, :size] = -matrix
    transfer = expm(block * height)
    p_sub = np.sqrt(p_ord**2 + k0**2 * (ns2 - 1))
    start = np.vstack([np.eye(size), -1j * np.diag(p_sub)])
    top = transfer @ start
    value, slope = top[:size], top[size:]
    incoming = np.zeros(size, complex)
    incoming[zero] = np.exp(-1j * p_i * height)
    inside = np.linalg.solve(slope - 1j * p_ord[:, None] * value,
                             -2j * p_i * incoming)
    return np.exp(-1j * p_ord * height) * (value @ inside - incoming)


def ridge_dwba(contrast, index, conjugate=False):
    r_out = np.conj(r_ord[index]) if conjugate else r_ord[index]
    terms = four_height_factors(p_i, p_ord[index], r_i, r_out, height)
    return (1j * k0**2 * contrast * ridge_fourier(orders[index])
            / (2 * p_ord[index]) * terms.sum())


chosen = [zero + n for n in (-4, -3, -2, -1)]
errors = []
for scale in (1e-3, 5e-4):
    weak = scale * (np2 - 1)
    full = coupled_waves(weak)
    errors.append([abs(ridge_dwba(weak, m) / full[m] - 1) for m in chosen])
errors = np.array(errors)
assert errors.max() < 1e-2
assert np.all(abs(errors[0] / errors[1] - 2) < 0.1)  # error is next order
low = zero - 4
assert p_ord[low].real < k0 * np.sin(alpha_c)
wrong_error = abs(ridge_dwba(weak, low, True) / full[low] - 1)
assert wrong_error > 0.1
strong = coupled_waves(np2 - 1)
dense_error = max(abs(ridge_dwba(np2 - 1, m) / strong[m] - 1)
                  for m in chosen)


# ---- test: volume quadrature of the two distorted waves ----
def volume_integral(alpha_f):
    s, ws = panel_gauss(0, radius, 1, 20)
    z, wz = panel_gauss(0, height, 1, 24)
    phi = 2 * np.pi * np.arange(48) / 48
    x = s[:, None, None] * np.cos(phi)[None, :, None]
    y = s[:, None, None] * np.sin(phi)[None, :, None]
    zz = z[None, None, :]
    weight = (ws * s)[:, None, None] * wz[None, None, :] * 2 * np.pi / 48
    pf = k0 * np.sin(alpha_f)
    rf = fresnel(pf, k0, ns2)
    incident = np.exp(-1j * p_i * zz) + r_i * np.exp(1j * p_i * zz)
    reciprocal = np.exp(-1j * pf * zz) + rf * np.exp(1j * pf * zz)
    qx, qy = in_plane_q(alpha_f)
    return np.sum(weight * np.exp(-1j * (qx * x + qy * y))
                  * incident * reciprocal)


sin_zero = 2 * np.pi / (height * k0) - np.sin(alpha_i)
alpha_zero = np.arcsin(sin_zero)
quad_error = max(abs(volume_integral(a) - cylinder_terms(a).sum()) / volume
                 for a in (np.radians(0.1), alpha_c, alpha_zero))
assert quad_error < 1e-9

# ---- tests: limits ----
tiny = 0.01
r_c = fresnel(k0 * np.sin(alpha_c), k0, ns2)
product = lateral_factor(alpha_c) * (1 + r_i) * (1 + r_c)
low_error = abs(cylinder_terms(alpha_c, tiny).sum() / (product * tiny) - 1)
assert low_error < 1e-2
assert abs(cylinder_terms(1e-7).sum()) / volume < 1e-3
scan = np.radians(np.arange(0.02, 0.6, 0.0002))
peak_low = scan[np.argmax(abs(cylinder_terms(scan, 0.1).sum(axis=0)))]
peak_real = scan[np.argmax(abs(cylinder_terms(scan).sum(axis=0)))]
assert abs(peak_low / alpha_c - 1) < 0.03

# ---- printed results ----
deg = np.degrees
print(f"photon energy {energy_keV:.1f} keV, k0 = {k0:.4f} 1/nm")
print(f"substrate delta {delta_s:.1e}, beta {beta_s:.1e}")
print(f"particle delta {delta_p:.1e}, beta {beta_p:.1e}")
print(f"radius {radius:.1f} nm, height {height:.1f} nm")
print(f"volume V = {volume:.2f} nm^3")
print(f"incidence {deg(alpha_i):.2f} deg, azimuth {deg(azimuth):.2f} deg")
print(f"critical angle {deg(alpha_c):.4f} deg, p_i = {p_i:.4f} 1/nm")
print(f"r_i: modulus {abs(r_i):.4f}, phase {deg(np.angle(r_i)):.2f} deg")
names = ("direct", "reflect-scatter", "scatter-reflect", "both")
for title, angle in (("critical exit", alpha_c), ("Born zero", alpha_zero)):
    terms = cylinder_terms(angle)
    rf = fresnel(k0 * np.sin(angle), k0, ns2)
    print(f"{title}: exit {deg(angle):.4f} deg, "
          f"q_par {np.hypot(*in_plane_q(angle)):.4f} 1/nm")
    print(f" r_f: modulus {abs(rf):.4f}, phase {deg(np.angle(rf)):.2f} deg")
    for name, term in zip(names, terms):
        if abs(term) / volume < 1e-10:
            print(f" {name}/V: modulus below 1e-10")
        else:
            print(f" {name}/V: modulus {abs(term)/volume:.4f}, "
                  f"phase {deg(np.angle(term)):.2f} deg")
    print(f" |sum|^2/V^2 {abs(terms.sum())**2/volume**2:.5f}, "
          f"sum of squares {np.sum(abs(terms)**2)/volume**2:.5f}")
print("exit deg | Born |F|^2/V^2 | DWBA |F|^2/V^2 | dsigma/dOmega nm^2/sr")
for angle in (np.radians(0.10), alpha_c, np.radians(0.40), alpha_zero,
              np.radians(0.90)):
    terms = cylinder_terms(angle)
    f = k0**2 * (np2 - 1) / (4 * np.pi) * terms.sum()
    print(f" {deg(angle):.4f} | {abs(terms[0])**2/volume**2:.5f} | "
          f"{abs(terms.sum())**2/volume**2:.5f} | {abs(f)**2:.3e}")
print(f"peak exit angle, height 0.1 nm: {deg(peak_low):.4f} deg")
print(f"peak exit angle, height {height:.0f} nm: {deg(peak_real):.4f} deg")
ratio = abs(product * height / cylinder_terms(alpha_c).sum())**2
print(f"low-particle formula / full intensity, critical exit: {ratio:.3f}")

print("Neglected effects:")
print(f" phase across particle {k0*delta_p*2*radius:.4f} rad")
print(f" amplitude loss across particle {k0*beta_p*2*radius:.2e}")
number_per_um2 = 200.0
coverage = number_per_um2 * 1e-6 * np.pi * radius**2
layer2 = 1 + coverage * (np2 - 1)
p_layer = np.sqrt(p_i**2 + k0**2 * (layer2 - 1))
p_sub = np.sqrt(p_i**2 + k0**2 * (ns2 - 1))
r01 = (p_i - p_layer) / (p_i + p_layer)
r12 = (p_layer - p_sub) / (p_layer + p_sub)
turn = np.exp(2j * p_layer * height)
r_film = (r01 + r12 * turn) / (1 + r01 * r12 * turn)
bare = abs(1 + r_i * np.exp(2j * p_i * height))**2
change = abs(1 + r_film)**2 / bare - 1
print(f" {number_per_um2:.0f} particles/um^2: coverage {100*coverage:.2f} %")
print(f" mean layer: intensity at particle top {100*change:+.2f} %")
sigma = 0.3
for title, angle in (("critical exit", alpha_c), ("Born zero", alpha_zero)):
    pf = k0 * np.sin(angle)
    pfs = np.sqrt(pf**2 + k0**2 * (ns2 - 1))
    rough = cylinder_terms(angle, height, np.exp(-2*p_i*p_sub*sigma**2),
                           np.exp(-2 * pf * pfs * sigma**2)).sum()
    shift = abs(rough / cylinder_terms(angle).sum())**2 - 1
    print(f" roughness {sigma} nm, {title}: intensity {100*shift:+.2f} %")
print(f" polarization loss sin^2(azimuth) {np.sin(azimuth)**2:.2e}")
nodes, weights = np.polynomial.hermite.hermgauss(21)
heights = height * (1 + 0.1 * np.sqrt(2) * nodes)
weights = weights / np.sqrt(np.pi)
spread = [cylinder_terms(alpha_zero, h) for h in heights]
born_mean = sum(w * abs(t[0])**2 for w, t in zip(weights, spread))
dw_mean = sum(w * abs(t.sum())**2 for w, t in zip(weights, spread))
print(" 10 % height spread at Born zero, mean |F|^2/V^2:")
print(f"  Born {born_mean/volume**2:.5f}, DWBA {dw_mean/volume**2:.5f}")
print(f" first-order error, gold-like ridges at {100*ridge/period:.0f} % "
      f"coverage: {100*dense_error:.0f} %")
print("Tests (relative errors):")
print(f" point source at k0 R = 1000, 4000: {far_near:.2e}, {far_far:.2e}")
print(f" weak ridges, contrast 1e-3, 5e-4 of full: "
      f"{errors[0].max():.2e}, {errors[1].max():.2e}")
print(f" same with conjugated r_f: {wrong_error:.2f}")
print(f" volume quadrature {quad_error:.1e}, low particle {low_error:.1e}")
print("tests ok")
```

Output:

```
photon energy 10.0 keV, k0 = 50.6773 1/nm
substrate delta 5.0e-06, beta 7.0e-08
particle delta 3.0e-05, beta 2.0e-06
radius 4.0 nm, height 8.0 nm
volume V = 402.12 nm^3
incidence 0.20 deg, azimuth 0.30 deg
critical angle 0.1812 deg, p_i = 0.1769 1/nm
r_i: modulus 0.4049, phase -1.89 deg
critical exit: exit 0.1812 deg, q_par 0.2653 1/nm
 r_f: modulus 0.8466, phase -9.63 deg
 direct/V: modulus 0.6261, phase -77.27 deg
 reflect-scatter/V: modulus 0.3503, phase 1.92 deg
 scatter-reflect/V: modulus 0.7323, phase -13.45 deg
 both/V: modulus 0.2146, phase 65.74 deg
 |sum|^2/V^2 1.98905, sum of squares 1.09701
Born zero: exit 0.6880 deg, q_par 0.2654 1/nm
 r_f: modulus 0.0180, phase -0.83 deg
 direct/V: modulus below 1e-10
 reflect-scatter/V: modulus 0.2006, phase -100.81 deg
 scatter-reflect/V: modulus 0.0089, phase 98.09 deg
 both/V: modulus below 1e-10
 |sum|^2/V^2 0.03693, sum of squares 0.04031
exit deg | Born |F|^2/V^2 | DWBA |F|^2/V^2 | dsigma/dOmega nm^2/sr
 0.1000 | 0.50698 | 1.90941 | 4.663e+01
 0.1812 | 0.39200 | 1.98905 | 4.858e+01
 0.4000 | 0.12057 | 0.23485 | 5.735e+00
 0.6880 | 0.00000 | 0.03693 | 9.020e-01
 0.9000 | 0.02299 | 0.02499 | 6.103e-01
peak exit angle, height 0.1 nm: 0.1780 deg
peak exit angle, height 8 nm: 0.1560 deg
low-particle formula / full intensity, critical exit: 2.517
Neglected effects:
 phase across particle 0.0122 rad
 amplitude loss across particle 8.11e-04
 200 particles/um^2: coverage 1.01 %
 mean layer: intensity at particle top +12.25 %
 roughness 0.3 nm, critical exit: intensity -0.12 %
 roughness 0.3 nm, Born zero: intensity +0.05 %
 polarization loss sin^2(azimuth) 2.74e-05
 10 % height spread at Born zero, mean |F|^2/V^2:
  Born 0.00680, DWBA 0.04672
 first-order error, gold-like ridges at 20 % coverage: 224 %
Tests (relative errors):
 point source at k0 R = 1000, 4000: 8.94e-03, 2.21e-03
 weak ridges, contrast 1e-3, 5e-4 of full: 4.34e-03, 2.17e-03
 same with conjugated r_f: 1.14
 volume quadrature 6.5e-16, low particle 4.5e-04
tests ok
```
